# Midgap density induced by a metal on an insulating chain: a numerical check

```python
# Result under test: a metal chain joined by a weak hopping v to an insulating
# chain induces, at an energy in the gap, the first-site density of states
#     rho_1 = v^2 g_i^2 rho_m / |1 - v^2 g_i g_m|^2  ->  v^2 g_i^2 rho_m ,
# provided the insulator surface Green function g_i is finite and nonzero.
# g_m: metal surface Green function, rho_m = -Im g_m / pi (per spin).
# Metal: site energy eps_m, hopping t_m. Insulator: site energies +Delta,
# -Delta, ..., hopping t_i, layer spacing a. Energies in eV, midgap at zero.
# Round model parameters; only the gap is chosen to resemble a high-k oxide.
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy import constants as const

Delta, t_i = 3.0, 2.0
eps_m, t_m = -1.4, 2.5
a_nm, eps_r = 0.25, 5.0
v_weak, v_strong = 0.5, 2.0
temperature = 300.0
field_MV_cm, film_sites = 5.0, 8


def g_metal(energy):
    z = np.asarray(energy) - eps_m + 0j
    return (z - np.sqrt(z - 2*t_m)*np.sqrt(z + 2*t_m)) / (2*t_m**2)


def g_insulator(energy):
    x, y = energy - Delta, energy + Delta
    return y/(2*t_i**2) * (1 - np.sqrt(1 - 4*t_i**2/(x*y)))


def density_formula(v, g_i, g_m):
    rho_m = -np.imag(g_m)/np.pi
    return v**2 * g_i**2 * rho_m / np.abs(1 - v**2*g_i*g_m)**2


def ionic_sites(n, first=1):
    return first*Delta*(-1.0)**np.arange(n)


def chain_inverse(energy, onsite):
    n = len(onsite)
    h = np.diag(onsite) + t_i*(np.eye(n, k=1) + np.eye(n, k=-1))
    return np.linalg.inv(energy*np.eye(n) - h)


def junction_density(v, onsite, hops, n_metal=3000):
    """Midgap density on every insulator site from exact eigenstates of a
    finite junction: squared amplitude divided by the local level spacing."""
    diagonal = np.concatenate([np.full(n_metal, eps_m), onsite])
    off = np.concatenate([np.full(n_metal - 1, t_m), [v], hops])
    levels, states = eigh_tridiagonal(diagonal, off, select='v',
                                      select_range=(-0.03, 0.03))
    density = states[n_metal:]**2 / np.gradient(levels)
    return np.array([np.interp(0.0, levels[1:-1], row[1:-1])
                     for row in density])


# --- surface Green functions against definitions ---------------------------
theta = (np.arange(4000) + 0.5)*np.pi/4000
for energy in (-3 + 0.3j, 0.3j, 2 + 0.3j):
    spectral_sum = np.mean(2*np.sin(theta)**2
                           / (energy - eps_m - 2*t_m*np.cos(theta)))
    assert abs(spectral_sum - g_metal(energy)) < 1e-9
for energy in (-2.0, -1.0, 0.0, 1.0, 2.0):
    direct = chain_inverse(energy, ionic_sites(120))[0, 0]
    assert abs(direct - g_insulator(energy)) < 1e-9
bulk = np.linalg.eigvalsh(np.diag(ionic_sites(400))
                          + t_i*(np.eye(400, k=1) + np.eye(400, k=-1)))
gap = bulk[200] - bulk[199]
assert abs(gap - 2*Delta) < 1e-2          # finite-chain level spacing

g_m0 = complex(g_metal(0.0))
rho_m0 = -g_m0.imag/np.pi
g_i0 = float(g_insulator(0.0))
assert abs(g_i0 - (Delta - np.sqrt(Delta**2 + 4*t_i**2))/(2*t_i**2)) < 1e-12
assert abs(abs(g_m0) - 1/t_m) < 1e-12

# --- induced density against diagonalization --------------------------------
couplings = [0.1, 0.2, 0.5, 1.0, 2.0]
uniform_hops = np.full(39, t_i)
profiles = {v: junction_density(v, ionic_sites(40), uniform_hops)
            for v in couplings}
for v in couplings:
    assert abs(profiles[v][0]/density_formula(v, g_i0, g_m0) - 1) < 1e-3
slope = np.log(profiles[0.2][0]/profiles[0.1][0])/np.log(2)
assert abs(slope - 2) < 0.01
other_end = junction_density(1.0, ionic_sites(40, -1), uniform_hops)[0]
assert abs(other_end/density_formula(1.0, -g_i0, g_m0) - 1) < 1e-3

# --- decay into the insulator -------------------------------------------------
q = (t_i*g_i0)**2
kappa_a = np.arcsinh(Delta/(2*t_i))
assert abs(q - np.exp(-2*kappa_a)) < 1e-12
tail = profiles[v_weak]
assert np.allclose(tail[1:5]/tail[:4], q, rtol=2e-3)
assert abs(tail.sum()*(1 - q)/tail[0] - 1) < 1e-3
depth_nm = a_nm/(1 - q)
depth_direct = a_nm*np.sum(np.arange(1, 41)*tail)/tail.sum()
assert abs(depth_direct/depth_nm - 1) < 1e-3

# --- exceptions: equal site energies, alternating bonds ---------------------
weak_bond, strong_bond = 1.5, 2.5
weak_first = np.where(np.arange(40) % 2 == 0, weak_bond, strong_bond)
strong_first = np.where(np.arange(39) % 2 == 0, strong_bond, weak_bond)
end_state = {v: junction_density(v, np.zeros(41), weak_first)[0]
             for v in (0.5, 1.0)}
for v, value in end_state.items():
    assert abs(value/(t_m**2*rho_m0/v**2) - 1) < 0.01   # level spacing
node = junction_density(v_weak, np.zeros(40), strong_first)[0]
assert node < 1e-3*profiles[v_weak][0]

# --- areal density and pinning estimate -------------------------------------


def pinning(v):
    rho_1 = density_formula(v, g_i0, g_m0)
    areal = 2*rho_1/(1 - q)/(a_nm*1e-9)**2             # 1/(eV m^2)
    scale = const.e/(const.epsilon_0*eps_r)
    step = scale*areal*depth_nm*1e-9
    # layer-by-layer linear estimate, image charge on the last metal plane;
    # takes the midgap density as the charge response and leaves out the
    # charge already present at midgap, which is large at strong coupling
    z = np.arange(1, 31)*a_nm*1e-9
    layer = 2*rho_1*q**np.arange(30)/(a_nm*1e-9)**2
    kernel = scale*np.minimum.outer(z, z)*layer
    misalignment = np.linalg.solve(np.eye(30) + kernel, np.ones(30))
    s_layers = 1 - scale*np.sum(z*layer*misalignment)
    return areal*1e-4, step, 1/(1 + step), s_layers


weak_pin, strong_pin = pinning(v_weak), pinning(v_strong)
assert abs(weak_pin[2] - weak_pin[3]) < 0.01

# --- size of neglected effects, as ratios to the model's rho_1 --------------
rho_ref = density_formula(v_weak, g_i0, g_m0)
kT = const.k*temperature/const.e
s = np.linspace(-25, 25, 4001)
weight = 1/(4*np.cosh(s/2)**2)
thermal = np.sum(weight*density_formula(v_weak, g_insulator(kT*s),
                                        g_metal(kT*s)))/np.sum(weight)/rho_ref
off_mid = [density_formula(v_weak, g_insulator(e), g_metal(e))/rho_ref
           for e in (-1.0, 1.0)]
shifted = []
for u in (-1.0, 1.0):
    sites = ionic_sites(120)
    sites[0] += u
    g_shift = chain_inverse(0.0, sites)[0, 0]
    assert abs(g_shift - 1/(1/g_i0 - u)) < 1e-9
    shifted.append(density_formula(v_weak, g_shift, g_m0)/rho_ref)
film = chain_inverse(0.0, ionic_sites(film_sites))
film_ratio = density_formula(v_weak, film[0, 0], g_m0)/rho_ref
far_share = (film[0, -1]/film[0, 0])**2
drop = field_MV_cm*0.1*a_nm                            # eV per layer
in_field = []
for sign in (-1, 1):
    sites = ionic_sites(film_sites) + sign*drop*np.arange(1, film_sites + 1)
    g_field = chain_inverse(0.0, sites)[0, 0]
    in_field.append(density_formula(v_weak, g_field, g_m0)/rho_ref)


def sideways_average(n):
    k = (np.arange(n) + 0.5)*2*np.pi/n
    shift = 2*t_m*np.add.outer(np.cos(k), np.cos(k))
    return np.mean(-np.imag(g_metal(-shift))/np.pi)/rho_m0


sideways = sideways_average(800)
assert abs(sideways - sideways_average(400)) < 2e-3

print(f"gap 2 Delta = {2*Delta:.2f} eV, t_i = {t_i:.2f} eV")
print(f"eps_m = {eps_m:.2f} eV, t_m = {t_m:.2f} eV")
print(f"layer spacing a = {a_nm:.2f} nm, eps_r = {eps_r:.1f}")
print(f"g_m at midgap = {g_m0.real:.4f} {g_m0.imag:+.4f} i 1/eV")
print(f"rho_m at midgap = {rho_m0:.5f} 1/eV per spin")
print(f"g_i at midgap = {g_i0:.5f} 1/eV")
print("first-site density, 1/eV per spin:")
print("v (eV)  diagonalized   exact formula  v^2 law")
for v in couplings:
    print(f"{v:5.2f}   {profiles[v][0]:.5e}    "
          f"{density_formula(v, g_i0, g_m0):.5e}    "
          f"{v**2*g_i0**2*rho_m0:.5e}")
print(f"log slope between v = 0.1 and 0.2 eV: {slope:.4f}")
for v in (v_weak, v_strong):
    print(f"v = {v:.1f} eV: v^2 |g_i g_m| = {v**2*abs(g_i0*g_m0):.4f}, "
          f"v^2 law / exact = {abs(1 - v**2*g_i0*g_m0)**2:.4f}")
print(f"density ratio of successive layers q = {q:.4f}")
print(f"kappa a = {kappa_a:.4f}")
print(f"density decay length 1/(2 kappa) = {a_nm/(2*kappa_a):.4f} nm")
print(f"mean depth of induced density = {depth_nm:.4f} nm")
print(f"alternating bonds {weak_bond} and {strong_bond} eV, Delta = 0:")
for v, value in end_state.items():
    print(f"  weak bond first, v = {v:.1f} eV: {value:.4f} 1/eV "
          f"(formula {t_m**2*rho_m0/v**2:.4f})")
print(f"  strong bond first, v = {v_weak:.1f} eV: {node:.1e} 1/eV")
for v, p in ((v_weak, weak_pin), (v_strong, strong_pin)):
    print(f"v = {v:.1f} eV: areal density = {p[0]:.3e} 1/(eV cm^2)")
    print(f"  step per misalignment = {p[1]:.4f}")
    print(f"  S estimate = {p[2]:.3f}, S layer by layer = {p[3]:.3f}")
print(f"neglected effects at v = {v_weak:.1f} eV, ratio to model first-site density:")
print(f"  thermal average at {temperature:.0f} K: {thermal:.5f}")
print(f"  energy -1, +1 eV in both chains: {off_mid[0]:.3f}, {off_mid[1]:.3f}")
print(f"  first site shifted -1, +1 eV: {shifted[0]:.3f}, {shifted[1]:.3f}")
print(f"  film of {film_sites*a_nm:.1f} nm, no field: {film_ratio:.6f}")
print(f"  share from equal far electrode: {far_share:.2e}")
print(f"  {field_MV_cm:.0f} MV/cm, energy falling, rising inward: "
      f"{in_field[0]:.3f}, {in_field[1]:.3f}")
print(f"  sideways metal dispersion (hopping t_m): {sideways:.3f}")
print("all good")
```

Running it gives:

```
gap 2 Delta = 6.00 eV, t_i = 2.00 eV
eps_m = -1.40 eV, t_m = 2.50 eV
layer spacing a = 0.25 nm, eps_r = 5.0
g_m at midgap = 0.1120 -0.3840 i 1/eV
rho_m at midgap = 0.12223 1/eV per spin
g_i at midgap = -0.25000 1/eV
first-site density, 1/eV per spin:
v (eV)  diagonalized   exact formula  v^2 law
 0.10   7.63517e-05    7.63515e-05    7.63944e-05
 0.20   3.04890e-04    3.04890e-04    3.05577e-04
 0.50   1.88233e-03    1.88233e-03    1.90986e-03
 1.00   7.16646e-03    7.16645e-03    7.63944e-03
 2.00   2.20793e-02    2.20793e-02    3.05577e-02
log slope between v = 0.1 and 0.2 eV: 1.9976
v = 0.5 eV: v^2 |g_i g_m| = 0.0250, v^2 law / exact = 1.0146
v = 2.0 eV: v^2 |g_i g_m| = 0.4000, v^2 law / exact = 1.3840
density ratio of successive layers q = 0.2500
kappa a = 0.6931
density decay length 1/(2 kappa) = 0.1803 nm
mean depth of induced density = 0.3333 nm
alternating bonds 1.5 and 2.5 eV, Delta = 0:
  weak bond first, v = 0.5 eV: 3.0556 1/eV (formula 3.0558)
  weak bond first, v = 1.0 eV: 0.7639 1/eV (formula 0.7639)
  strong bond first, v = 0.5 eV: 1.2e-08 1/eV
v = 0.5 eV: areal density = 8.031e+12 1/(eV cm^2)
  step per misalignment = 0.0969
  S estimate = 0.912, S layer by layer = 0.910
v = 2.0 eV: areal density = 9.421e+13 1/(eV cm^2)
  step per misalignment = 1.1364
  S estimate = 0.468, S layer by layer = 0.425
neglected effects at v = 0.5 eV, ratio to model first-site density:
  thermal average at 300 K: 1.00047
  energy -1, +1 eV in both chains: 0.563, 1.918
  first site shifted -1, +1 eV: 1.769, 0.642
  film of 2.0 nm, no field: 0.999962
  share from equal far electrode: 9.54e-05
  5 MV/cm, energy falling, rising inward: 1.117, 0.895
  sideways metal dispersion (hopping t_m): 0.535
all good
```
